# Gate current after a voltage step: trap filling or steady leakage?

## Question

I have a capacitor with a monolayer MoS$_2$ channel, a thin SiO$_2$ layer and a metal gate. I step the gate voltage to turn the channel on, hold it there, and read the gate current one second later. The $RC$ time is below a millisecond, so the capacitor should have finished charging long before. I therefore take the reading to be steady leakage through the oxide.

A colleague says that it may be electrons going into oxide traps, and that such a current falls as $1/t$. Two things puzzle me. Each trap should fill exponentially, so where does a power law come from? And a trapped electron stops inside the oxide, so why would the gate ammeter notice it?

## Answer

The end of $RC$ charging does not establish a steady state. Traps at different depths have capture times spread over many decades, and some can still be filling long after the $RC$ charging has ended. The gate notices because a charge moving inside a capacitor changes the charge induced on its plates. That second point also corrects the $1/t$ law slightly: the gate current is $1/t$ times a slowly growing logarithm.

### One trap, and the tunnelling length

Let $x$ be the depth in the oxide, measured from its surface on the channel side, and $d$ the oxide thickness. An electron at the channel band edge sees a barrier of height $\Phi$. With effective mass $m$ in the oxide and no momentum along the interface, its amplitude decays as $e^{-\kappa x}$, where $\kappa=\sqrt{2m\Phi}/\hbar$. The capture rate goes as the squared amplitude, so the capture time is

$$\tau(x)=\tau_0e^{x/\lambda},\qquad \lambda=\frac1{2\kappa}=\frac{\hbar}{2\sqrt{2m\Phi}} .$$

The prefactor $\tau_0$ holds everything that does not depend on depth, such as the channel density and the lattice relaxation at the trap.

For MoS$_2$ this form needs one more assumption. Its band edge lies at the K point, where the electron has a large in-plane wavevector $K\approx13$ nm$^{-1}$. In a perfectly uniform barrier $\kappa$ would become $\sqrt{\kappa^2+K^2}$, and the decay would be much steeper. I assume that disorder in the amorphous oxide scatters the electron to small in-plane momentum, so that the slower decay above governs the deep traps. The low probability of this scattering lengthens $\tau_0$, which is one reason why its value is uncertain.

For $m=0.4\,m_e$ and $\Phi=3.2$ eV, $\lambda=0.0863$ nm. The exponential law was tested on two equal wells, 0.6 nm wide and 4.0 eV deep, separated by 1.0 and then 1.4 nm. The squared level splitting gave a length of 0.0906 nm, in agreement with the formula for the barrier seen by that level.

Suppose that the step makes a uniform volume density $N$ of empty traps available for filling, and that captured electrons do not escape again. The occupation $f$ obeys $\partial f/\partial t=(1-f)/\tau$ with $f=0$ at $t=0$, hence

$$f(x,t)=1-e^{-t/\tau(x)} .$$

So each depth does fill exponentially. Now define $x_f=\lambda\ln(t/\tau_0)$. Then $t/\tau(x)=e^{-(x-x_f)/\lambda}$, and

$$f=1-\exp\!\left[-e^{-(x-x_f)/\lambda}\right].$$

This is a front of fixed shape. Traps well before $x_f$ are full and those well beyond it are empty. Solving for position gives $x-x_f=-\lambda\ln[-\ln(1-f)]$, so the distance from 90% to 10% filling is $3.08\lambda=0.266$ nm. The front advances by $\lambda\ln10=0.199$ nm for each decade of time.

### Where the inverse time comes from

For a sharp front, the capture current density would be $qN\,dx_f/dt=qN\lambda/t$, with $q>0$ the elementary charge. The finite width does not change this. For traps extending to depth $x_m$,

$$J_c=qN\int_0^{x_m}\frac{\partial f}{\partial t}\,dx
=qN\int_0^{x_m}\frac{e^{-t/\tau(x)}}{\tau(x)}\,dx .$$

Put $u=t/\tau(x)$. Then $1/\tau=u/t$, $x=\lambda\ln[t/(\tau_0u)]$ and $dx=-\lambda\,du/u$. The minus sign reverses the limits, and the factors of $u$ cancel:

$$J_c=\frac{qN\lambda}{t}\int_{t/\tau(x_m)}^{t/\tau_0}e^{-u}\,du
=\frac{qN\lambda}{t}\left[e^{-t/\tau(x_m)}-e^{-t/\tau_0}\right].$$

For $\tau_0\ll t\ll\tau(x_m)$ the bracket is close to one, leaving $J_c=qN\lambda/t$. Once $t$ exceeds $\tau(x_m)$, the last traps fill and the current dies exponentially.

The power law thus comes from the spread of depths. If all traps lay at 2 nm, with $\tau_0=10^{-10}$ s, their filling time would be 1.17 s. Between 1 and 10 s their current would fall by the factor $e^{-9/1.17}\approx5\times10^{-4}$, whereas uniform traps give a fall of about ten.

The profile matters too. If $N(x)=N_0e^{-x/\ell}$, the same substitution gives $N=N_0(\tau_0u/t)^{\lambda/\ell}$ and

$$J_c=\frac{qN_0\lambda}{t}\left(\frac{\tau_0}{t}\right)^{\lambda/\ell}\int_0^\infty u^{\lambda/\ell}e^{-u}\,du\propto t^{-(1+\lambda/\ell)} .$$

For $\ell=1$ nm the exponent is $-1.086$. A density that varies slowly over the length $\lambda$ therefore keeps the decay near inverse time.

### What the gate ammeter sees

$J_c$ crosses the channel–oxide interface. The ammeter measures the charge arriving at the gate terminal, which is smaller. To find it, place $n$ trapped electrons per area at depth $x$ and hold the gate voltage fixed. Let $\Delta Q_g$ and $\Delta Q_{ch}$ be the resulting changes of gate and channel charge per area. Overall neutrality requires

$$\Delta Q_g+\Delta Q_{ch}-qn=0 .$$

The channel is a two-dimensional electron gas held at fixed electrochemical potential by its contact. If its electrostatic potential changes by $\delta\psi$, its charge changes by $-C_q\delta\psi$, where $C_q$ is the quantum capacitance per area. Combining this with neutrality,

$$\delta\psi=-\frac{\Delta Q_{ch}}{C_q}=\frac{\Delta Q_g-qn}{C_q}.$$

Between the channel plane and the oxide surface I include a gap layer of thickness $g$ and permittivity $\varepsilon_g$. By Gauss's law, the change of displacement, counted from gate to channel, is $\Delta Q_g$ between gate and trapped sheet, and $\Delta Q_g-qn$ between sheet and channel. The gate potential does not change, so $\delta\psi$ and the voltage changes across the layers add to zero:

$$\Delta Q_g\frac{d-x}{\varepsilon_{ox}}+(\Delta Q_g-qn)\left(\frac{x}{\varepsilon_{ox}}+\frac{g}{\varepsilon_g}+\frac1{C_q}\right)=0 .$$

Multiply by $\varepsilon_{ox}$ and collect the terms in $\Delta Q_g$:

$$\Delta Q_g=qn\,w(x),\qquad w(x)=\frac{x+s}{d+s},\qquad
s=\varepsilon_{ox}\left(\frac1{C_q}+\frac g{\varepsilon_g}\right).$$

A discrete solution of Poisson's equation reproduced this weight for sheets at 0, 2, 5 and 9 nm in the 10 nm oxide treated below.

When one electron is captured, the contact supplies $w$ of an electron charge and the channel loses the remaining $1-w$. The gate becomes more positive by $qw$. An electron crossing the whole oxide and leaving through the gate lead would give the same sign of current, with weight one. The sign of the reading therefore cannot separate the two processes.

The gate current follows by putting $w$ into the integral for $J_c$. For $\tau_0\ll t\ll\tau(x_m)$ the limits on $u$ may be taken as zero and infinity:

$$J_G=\frac{qN\lambda}{t(d+s)}\int_0^\infty e^{-u}\left[\lambda\ln\frac t{\tau_0}-\lambda\ln u+s\right]du .$$

Since $\int_0^\infty e^{-u}\ln u\,du=-\gamma$, with $\gamma\approx0.577$ Euler's constant,

$$\boxed{J_G(t)=\frac{qN\lambda}{t}\;\frac{\lambda[\ln(t/\tau_0)+\gamma]+s}{d+s}}$$

Taking the logarithm and differentiating with respect to $\ln t$ gives the local exponent

$$\frac{d\ln J_G}{d\ln t}=-1+\frac{\lambda}{\lambda[\ln(t/\tau_0)+\gamma]+s}.$$

The deviation from $-1$ arises because later captures occur deeper and count for more at the gate. If $s$ is much larger than the oxide thickness, all depths count almost equally and $J_G$ approaches $J_c$.

### Numbers for a capacitor like yours

Take $d=10$ nm, $N=3\times10^{17}$ cm$^{-3}$, $\tau_0=10^{-10}$ s and 300 K. These are rough or assumed values, not a fit to your sample. Let the step raise the channel Fermi level by 0.6 eV relative to its bands and leave an oxide field $F=0.5$ MV/cm.

The channel density is $n_{ch}=\varepsilon_{ox}F/q=1.08\times10^{12}$ cm$^{-2}$. For a parabolic band with constant density of states $D$ per area and energy, $n_{ch}=Dk_BT\ln(1+e^{\mu/k_BT})$, where $\mu$ is measured from the band edge. Differentiating, and using $1+e^{\mu/k_BT}=e^{n_{ch}/Dk_BT}$,

$$C_q=q^2\frac{dn_{ch}}{d\mu}=q^2D\left(1-e^{-n_{ch}/Dk_BT}\right).$$

With channel mass $0.5\,m_e$ and fourfold spin and valley degeneracy, $C_q=6.36$ µF/cm$^2$. This contributes 0.543 nm to $s$. A 0.3 nm gap with relative permittivity 4.0, against 3.9 for the oxide, contributes $0.3\times3.9/4.0=0.29$ nm. Together $s=0.836$ nm.

At 1 s, $\ln(t/\tau_0)=23.03$ and the front is at $0.0863\times23.03=1.99$ nm. The capture current is $qN\lambda/t=4.15\times10^{-10}$ A/cm$^2$. The mean gate weight is

$$\frac{0.0863(23.03+0.577)+0.836}{10.836}=0.265,$$

so $J_G=1.10\times10^{-10}$ A/cm$^2$. The exponent is $-0.970$. On an area of $10^{-3}$ cm$^2$ the current is 110 fA.

Now add an assumed steady leakage $J_s=1.0\times10^{-11}$ A/cm$^2$:

| Time (s) | Front (nm) | $J_G$ (A/cm²) | $J_G+J_s$ (A/cm²) |
|---:|---:|---:|---:|
| 0.01 | 1.59 | $9.47\times10^{-9}$ | $9.48\times10^{-9}$ |
| 1 | 1.99 | $1.10\times10^{-10}$ | $1.20\times10^{-10}$ |
| 10 | 2.18 | $1.17\times10^{-11}$ | $2.17\times10^{-11}$ |
| 100 | 2.38 | $1.25\times10^{-12}$ | $1.13\times10^{-11}$ |
| 1000 | 2.58 | $1.33\times10^{-13}$ | $1.01\times10^{-11}$ |

The formula for $J_G$ was tested at 0.01, 1 and 1000 s against the numerical time derivative of the induced gate charge.

The reading at 1 s is 12 times the steady leakage. The two parts become equal at 11.8 s, and the transient falls to a tenth of the steady part at 126 s. Your $RC$ argument is sound as far as it goes: with a mobility of 10 cm$^2$/Vs, one square of film gives an $RC$ time of 0.19 ms, and capacitor charging is negligible by 10 ms. It says nothing about the filling times of the traps.

Treating the transient as constant also misjudges the transported charge. With $L=\ln(t/\tau_0)$ and $dL=dt/t$, integration of $J_G$ between two times gives

$$Q=\frac{qN\lambda}{d+s}\left[\frac\lambda2(L_2^2-L_1^2)+(s+\gamma\lambda)(L_2-L_1)\right].$$

This grows as a quadratic in $\ln t$, while steady leakage supplies charge in proportion to $t$. From 1 to 1000 s the transient supplies $8.4\times10^{-10}$ C/cm$^2$. Holding $J_G$ at its 1 s value would predict $1.1\times10^{-7}$ C/cm$^2$, about 130 times too much.

### Could the same traps also leak steadily?

For a steady current, a trap must pass its electron on to the gate and capture another. Let $\tau_c=\tau_0e^{x/\lambda}$ be the capture time and $\tau_e=\tau_0e^{(d-x)/\lambda}$ the escape time, assuming the same prefactor on both sides. In the steady state $(1-f)/\tau_c=f/\tau_e$, so $f=\tau_e/(\tau_c+\tau_e)$. Each trap then passes electrons at the rate $f/\tau_e=1/(\tau_c+\tau_e)$. With $y=(x-d/2)/\lambda$,

$$\tau_c+\tau_e=2\tau_0e^{d/2\lambda}\cosh y .$$

For $d\gg\lambda$ the limits on $y$ can be extended to infinity, and $\int_{-\infty}^{\infty}dy/\cosh y=\pi$. Hence

$$J_{hop}=qN\int_0^d\frac{dx}{\tau_c+\tau_e}
\simeq qN\frac{\pi\lambda}{2\tau_0}e^{-d/2\lambda}.$$

For 10 nm this is $4\times10^{-25}$ A/cm$^2$. It is an estimate that lets all $N$ traps take part, although steady transport also needs suitable energies relative to both electrodes. The traps that dominate the reading at 1 s thus contribute essentially nothing to steady leakage by this route. The assumed $J_s$ stands for some other path, such as a weak spot or a chain of traps.

A thin oxide is different. At 4 nm the middle of the oxide is at 2 nm, where $\tau_0e^{d/2\lambda}=1.17$ s. The formula then gives

$$J_{hop}=\frac\pi2\,\frac{4.15\times10^{-10}}{1.17}\approx6\times10^{-10}\ \mathrm{A/cm^2}.$$

The one-way filling formula would give $2.5\times10^{-10}$ A/cm$^2$ at 1 s, less than this, so it fails. With capture and escape both included, the excess over the steady value falls below that value a little before 0.3 s. The gate current at 1 s is $5.9\times10^{-10}$ A/cm$^2$, within 7% of the steady value.

### How to separate the two currents

Hold the voltage fixed and take readings at two times. If $J=a/t+J_s$ with constant $a$, then $t_1J_1=a+J_st_1$ and $t_2J_2=a+J_st_2$. Subtracting removes $a$:

$$J_s=\frac{t_2J_2-t_1J_1}{t_2-t_1}.$$

The model readings at 10 and 100 s give $1.008\times10^{-11}$ A/cm$^2$, which is 0.8% above the assumed value. Those at 1 and 10 s give an estimate about 8% too high. The error comes from the logarithm: $tJ_G$ rises by $qN\lambda^2\ln10/(d+s)=7.6\times10^{-12}$ C/cm$^2$ per decade, and this is divided by $t_2-t_1$. In this model later readings reduce it. Its size and sign depend on the traps. With the field effects discussed below, the errors for 1 and 10 s and for 10 and 100 s are about 16% and 1.6%. For $\ell=1$ nm with density $N$ at 2 nm they are about $-15$% and $-1.3$%.

The model also assumes that all traps are empty at the step. Suppose the device was on for a long time and then off only for a time $t_{off}$, with the same $\tau(x)$ for emptying. The empty fraction at the step is then $1-e^{-t_{off}/\tau}$, and the transient is $J_G(t)-J_G(t+t_{off})$. It follows $1/t$ only for $t\ll t_{off}$ and falls faster afterwards. For $t_{off}=100$ s the exponent at 100 s is $-1.48$. The estimate is then 3% low from 1 and 10 s and 5% low from 10 and 100 s.

A $1/t$ decay shows that the current is not steady, but it does not by itself identify oxide traps. Any set of independent relaxations with equal weight per interval of $\ln\tau$ gives

$$\int_0^\infty\frac{d\tau}{\tau}\,\frac{e^{-t/\tau}}{\tau}=\frac1t .$$

Slow polarization of the dielectric with such a spread would have the same time dependence.

### How far to trust the numbers for a real device

The parameters are meant for the regime of MoS$_2$ on SiO$_2$, but trap densities depend on processing, and $J_G$ is proportional to $N$. The field is low, about 5% of a rough breakdown field of 10 MV/cm. The area is far larger than that of a small transistor.

Uniform filling is an assumption that the field itself breaks. Besides the 0.6 eV shift of the Fermi level, the field lowers traps at depth $x$ by $qFx$. For traps spread evenly in energy, this multiplies the filled density by $1+qFx/(0.6\ \mathrm{eV})$ and raises the current at 1 s by 17%. The voltage across the gap layer, about 0.015 V, would add roughly another 2% and is left out. Lowering of the tunnel barrier adds about 2%. Near the gate, traps lifted above the gate Fermi level empty into it and add 12% of $J_G$, if they have the same density, $\lambda$ and $\tau_0$. Together these effects raise the current by 32% and change the exponent to $-0.958$.

Capture may also need thermal activation over a barrier $E$, which multiplies $\tau_0$ by $e^{E/k_BT}$. If $E$ is independent of depth and $t$ is much longer than every resulting $\tau_0$, $J_c$ is unchanged, because it does not contain $\tau_0$. $J_G$ is linear in $\ln\tau_0$, so its average needs just the mean of $\ln\tau_0$. An even spread from 0 to 0.4 eV, taken without the field effects, lowers $J_G$ at 1 s to 77% of its value.

The trapped density at 1 s is 5.5% of the channel density, so treating its electrostatic effect as a small perturbation is reasonable here. In a 1 µm$^2$ device, however, just 26 captures are expected while time grows by a factor $e$. The smooth formula is then an average over random single-electron events, and the mean gate current at 1 s is about $10^{-18}$ A. The remaining values are in the numerical output below.

## Computed results

```
INPUTS (rough typical or assumed values)
oxide: d=10.0 nm, mass=0.4 m_e, barrier=3.2 eV
permittivity: oxide 3.9, gap 4.0; gap 0.3 nm
channel: mass=0.5 m_e, degeneracy=4
T=300.0 K, mobility=10.0 cm2/Vs
N=3.0e+17 cm^-3, tau0=1.0e-10 s, area=1.0e-03 cm2
field=0.5 MV/cm, Fermi shift=0.6 eV
assumed steady leakage: 1e-11 A/cm2
TUNNELLING AND ELECTROSTATICS
tunnelling length lam: 0.0863 nm
two-well test: lam 0.0906, formula 0.0906 nm
front advance per decade: 0.199 nm
front width, 90 to 10 percent filled: 0.266 nm
channel density: 1.08e+12 cm^-2
quantum capacitance: 6.36 uF/cm2
offset s: quantum 0.543 + gap 0.292 = 0.836 nm
TRANSIENT: t (s), front (nm), J_G, J_G+steady (A/cm2)
0.01, 1.589, 9.469e-09, 9.479e-09
0.1, 1.788, 1.023e-09, 1.033e-09
1, 1.986, 1.099e-10, 1.199e-10
10, 2.185, 1.175e-11, 2.175e-11
100, 2.384, 1.251e-12, 1.125e-11
1000, 2.582, 1.327e-13, 1.013e-11
capture current at channel, 1 s: 4.146e-10 A/cm2
mean gate weight at 1 s: 0.265
gate-current exponent at 1 s: -0.9700
device transient current at 1 s: 110 fA
reading at 1 s / steady leakage: 11.99
transient equals steady at: 11.8 s
transient is 10 percent of steady at: 126 s
steady part from 10 s and 100 s readings: 1.008e-11 A/cm2
transient gate charge, 1 to 10 s: 2.62e-10 C/cm2
same charge from random captures: 2.62e-10 C/cm2
transient gate charge, 1 to 1000 s: 8.38e-10 C/cm2
charge if J_G(1 s) stayed constant: 1.1e-07 C/cm2
OTHER TRAP PROFILES
2 nm layer: last filling time: 1.17 s
single depth 2 nm: J(10 s)/J(1 s): 0.000463
uniform traps: J_G(10 s)/J_G(1 s): 0.107
capture exponent, 1 nm density decay: -1.0863
NEGLECTED EFFECTS (ratios to the model J_G at 1 s)
with tilted energy window: 1.17
with field-lowered barrier: 1.02
added gate-side emission: 0.121
all three: current ratio: 1.32
all three: exponent: -0.9584
with capture barriers 0 to 0.4 eV: 0.768
thermal smearing kT/Fermi shift: 0.0431
trapped/channel density at 1 s: 0.0553
field from trapped charge: 0.0276 MV/cm
RC time 1.85e-04 s; charging at 10 ms 2.6e-30 A
steady two-hop current, same traps: 4.38e-25 A/cm2
direct tunnelling, generous estimate: 8.2e-41 A/cm2
field / rough breakdown field: 0.05
captures per e-fold in 1 um2: 25.9
```
